# Biaxial Strain in (001) GaAs from the Heavy-Light Exciton Splitting

## Problem

A GaAs film about 10000 angstrom thick lies on a (001) silicon substrate and is held near 10 K. Its optical spectrum shows a heavy-hole and a light-hole exciton separated by 0.010 eV (10 meV). The film has equal in-plane strains $e_{xx}=e_{yy}=e$, no shear strain, and a free upper surface. Positive $e$ means tension.

Take the tetragonal deformation potential $b=-1.7$ eV and the rough stiffnesses $C_{11}=119$ GPa and $C_{12}=54$ GPa. Neglect coupling to the split-off band and any difference between the two exciton binding energies.

1. Find the magnitude of $e$.
2. State what further observation fixes its sign.
3. Estimate how far the two neglected effects move the answer.

## A tempting solution

The free surface lets the film relax along $z$, so that $e_{zz}=-(2C_{12}/C_{11})e$. The tetragonal part of the strain is therefore

$$e-e_{zz}=\left(1+\frac{2C_{12}}{C_{11}}\right)e=1.9076\,e .$$

The deformation potential $b$ converts tetragonal strain into energy. Setting $|b|\,|e-e_{zz}|$ equal to the splitting gives

$$|e|=\frac{0.010}{1.7\times1.9076}=0.0031,$$

or about 0.31 percent.

## Where it fails

The elastic step is right. The fault is in the last step: $b(e-e_{zz})$ is the shift of one level, not the separation of two. The heavy-hole level moves by this amount and the light-hole level moves by the same amount in the opposite direction. The separation is twice as large, so the inferred strain must be halved. This follows from the orbital content of the states, as shown next.

## Correct solution

**Elastic relaxation.** For the given strains the elastic energy density is

$$U=\tfrac12C_{11}(2e^2+e_{zz}^2)+C_{12}(e^2+2e\,e_{zz}).$$

The substrate fixes $e$, while $e_{zz}$ is free. Minimization gives

$$\frac{\partial U}{\partial e_{zz}}=C_{11}e_{zz}+2C_{12}e=0,
\qquad e_{zz}=-\frac{2C_{12}}{C_{11}}e .$$

This is also the condition of zero normal stress.

**Strain energies of the orbitals.** The valence edge is built from $p$ orbitals $X,Y,Z$. Energies are electron energies, measured from the $J=3/2$ edge after its hydrostatic shift has been removed. The convention for $b$ is that orbital $i$ has strain energy

$$V_i=3b\left(e_{ii}-\tfrac13\operatorname{tr}e\right),\qquad \operatorname{tr}e=2e+e_{zz}.$$

Hence

$$V_X=V_Y=3b\,\frac{e-e_{zz}}3=b(e-e_{zz})\equiv q,$$

$$V_Z=3b\,\frac{2(e_{zz}-e)}3=-2q .$$

**Heavy and light states.** One member of each spin doublet is, up to an overall phase,

$$|\mathrm{HH}\rangle=\frac{1}{\sqrt2}(X+iY)\uparrow,$$

$$|\mathrm{LH}\rangle=\sqrt{\tfrac23}\,Z\uparrow-\frac{1}{\sqrt6}(X+iY)\downarrow .$$

The heavy state contains $X$ and $Y$ with total weight 1. The light state has weight $2/3$ in $Z$ and $1/3$ in $X,Y$. Therefore

$$E_{\mathrm{HH}}=q,\qquad
E_{\mathrm{LH}}=\tfrac23(-2q)+\tfrac13q=-q .$$

Since $V_X=V_Y$, the strain conserves the angular momentum about $z$ and does not mix these two states. The other members of the doublets have the same energies by time reversal.

**Exciton splitting.** Define $D=E_X(\mathrm{HH})-E_X(\mathrm{LH})$. Each exciton energy is the conduction edge minus the valence level minus the binding energy. The conduction edge and the hydrostatic valence shift are common to both, and the binding energies are taken as equal. Thus

$$D=E_{\mathrm{LH}}-E_{\mathrm{HH}}=-2q
=-2b\left(1+\frac{2C_{12}}{C_{11}}\right)e .$$

With the given numbers,

$$|e|=\frac{0.010}{2\times1.7\times1.9076}
=\frac{0.010}{6.486}=0.00154 .$$

The strain magnitude is about 0.15 percent. If $e=e_{zz}$, the strain is hydrostatic, $q=0$, and the splitting vanishes: it measures tetragonal distortion, not volume change.

## The sign of the strain

Because $b<0$, tension gives $D>0$ and places the light-hole exciton lower. Compression places the heavy-hole exciton lower. The separation alone does not distinguish these cases; the lines must be identified.

Polarization does this. The conduction state is $s$-like, so light polarized along $x$ couples to the $X$ component of the hole state. That weight is $1/2$ in each heavy state and $1/6$ in each light state, which gives a strength ratio of 3:1 for the unmixed band-edge states. Light polarized along $z$ couples to the light hole and not to the heavy hole in this model. In absorption with in-plane polarization, a lower line with the smaller integrated strength therefore indicates tension. An ordinary silicon wafer is nearly opaque at these photon energies, so the strengths must come from a method such as reflectance, not from light transmitted through the substrate. Peak heights can mislead, because the upper line is also broadened by decay, as sized below. Luminescence intensities also depend on the populations of the levels, so the ratio cannot be applied to them directly.

For tension, $e_{zz}=-0.140$ percent. With a rough unstrained lattice parameter of 5.65 angstrom, the in-plane and normal parameters become 5.659 and 5.642 angstrom. Diffraction can measure this difference; divided by the unstrained parameter, it is $e-e_{zz}$. The value predicted from the optical splitting is $D/(-2b)=0.294$ percent, which does not depend on the elastic constants. The two values should be compared at the same temperature, because the thermal part of the strain changes between 10 K and room temperature.

The in-plane stress follows from Hooke's law:

$$\sigma=(C_{11}+C_{12})e+C_{12}e_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e .$$

The bracket is 124 GPa, so the tensile stress is about 0.19 GPa.

## Restoring the split-off band

Let $\Delta=0.34$ eV be the rough spin-orbit gap. The split-off partner of the light state above is

$$|\mathrm{SO}\rangle=\frac1{\sqrt3}\left[Z\uparrow+(X+iY)\downarrow\right].$$

Its strain energy is $\tfrac13(-2q)+\tfrac23q=0$. Its coupling to the light hole is

$$\frac{\sqrt2}{3}(-2q)-\frac{2}{\sqrt{18}}\,q=-\sqrt2\,q .$$

The factor 2 in the second term is the squared norm of $X+iY$. The sign of the coupling does not affect the eigenvalues $\lambda$, which obey

$$(\lambda+q)(\lambda+\Delta)=2q^2 .$$

The heavy level remains at $q$, so the light-hole root is $\lambda=q+D$. Substitution gives

$$(2q+D)(q+D+\Delta)=2q^2,$$

$$2q^2+2q(D+\Delta)+Dq+D(D+\Delta)=2q^2 .$$

The quadratic terms in $q$ cancel, leaving

$$q=-\frac{D(D+\Delta)}{2\Delta+3D},\qquad
e=\frac{q}{b(1+2C_{12}/C_{11})}.$$

For tension, $D=+0.010$ eV:

$$q=-\frac{0.010\times0.350}{0.710}=-0.00493\ \text{eV},
\qquad e=0.152\ \text{percent}.$$

For compression, $D=-0.010$ eV:

$$q=\frac{0.010\times0.330}{0.650}=0.00508\ \text{eV},
\qquad e=-0.157\ \text{percent}.$$

The split-off band pushes the light hole upward in both cases. In tension the light hole is already the higher valence level, so the splitting grows and less strain is needed. In compression the splitting shrinks and more strain is needed. Relative to the simple result, the correction is about 1.5 percent either way.

## Sizing the exciton-binding difference

In atomic units, the diagonal hole kinetic energies are

$$T_{\pm}=\frac{\gamma_1p^2}{2}\pm\frac{\gamma_2}{2}
(p_x^2+p_y^2-2p_z^2),$$

with the upper sign for heavy holes. In a spherical 1s exciton the mean values of $p_x^2,p_y^2,p_z^2$ are equal, so the anisotropic term vanishes at first order. Its second-order effect depends on its square and is the same for both excitons. To this order, the difference comes from kinetic mixing of the two hole bands.

Up to phases, the mixing elements are

$$S=\sqrt3\,\gamma_3(p_x-ip_y)p_z,$$

$$R=\frac{\sqrt3}{2}\left[\gamma_2(p_x^2-p_y^2)-2i\gamma_3p_xp_y\right].$$

For a unit vector $\mathbf n$, the directional averages are $\langle n_x^2n_z^2\rangle=\langle n_x^2n_y^2\rangle=1/15$ and $\langle(n_x^2-n_y^2)^2\rangle=4/15$. The mean squared coefficient of $p^2$ is therefore

$$K=\frac{2\gamma_3^2}{5}+\frac{\gamma_2^2+\gamma_3^2}{5}
=\frac{\gamma_2^2+3\gamma_3^2}{5}.$$

The rough values $\gamma_2=2.06$ and $\gamma_3=2.93$ give $K=6.0$. With $\gamma_1=6.98$ and electron mass $m_e=0.067$, the reduced mass is $\mu=(1/m_e+\gamma_1)^{-1}=0.0457$. For relative permittivity $\kappa=12.9$, the exciton energy unit $\mu/\kappa^2$ is 0.00746 eV, twice the binding energy of 0.00373 eV.

Now measure length in $\kappa/\mu$ and energy in $\mu/\kappa^2$. An operator with coefficient $c$ of $p^2$ then has dimensionless coefficient $\mu c$. The mixing operators have no spherical part, so they take $f=e^{-r}/\sqrt\pi$ to a $d$ wave with radial factor $f''-f'/r=e^{-r}(1+1/r)/\sqrt\pi$. Multiplying by $\sqrt{4\pi}\,r$ gives the reduced radial source $u=2(r+1)e^{-r}$. The second-order energy change is

$$\delta E=\frac{\mu}{\kappa^2}\,\mu^2K\,g(E),\qquad
g(E)=\int_0^\infty u\,w\,dr,$$

$$\left(E+\frac12\frac{d^2}{dr^2}-\frac3{r^2}+\frac1r\right)w=u .$$

Here $E$ is the 1s energy measured from the pair edge of the other hole band. It is $-1/2-\delta$ for the lower exciton and $-1/2+\delta$ for the upper one, with $\delta=0.010/0.00746=1.34$.

For the lower exciton, numerical solution gives $g=-0.900$ and a shift of $-0.000084$ eV. For the upper exciton $E>0$: it can decay into unbound pairs of the other band, and $w$ must be an outgoing wave. Then $g=-0.063-2.534i$. The real part shifts the line by $-0.000006$ eV, and the imaginary part gives it a width of about 0.0005 eV.

To this order, the observed splitting exceeds the band splitting by about 0.00008 eV. Correcting for this alone gives 0.153 percent strain; including the split-off band as well gives 0.151 percent in tension. This is a second-order estimate, not a full exciton calculation. Higher orders in the hole kinetic terms can raise the 0.00008 eV by roughly half, which changes the inferred strain by less than 0.001 percent. It omits electron-hole exchange, among other effects.

## Reading the result for a real film

GaAs contracts more than silicon on cooling, so a film whose lattice misfit relaxed during growth is expected to end in tension. A rough expansion difference of $3\times10^{-6}$ per K over 600 K gives 0.18 percent, comparable with the inferred strain. The interval is only illustrative: cooling by 860 K at the same rate would give 0.26 percent, and any compressive misfit left after growth would reduce the tension. The stiffnesses, masses and permittivity used here are rough typical values. Only the effect of changing $b$ is sized here: taking $-2.0$ eV, with all else fixed, lowers the simple result from 0.154 to 0.131 percent, a reduction of 15 percent. This outweighs both neglected effects, so "about 0.15 percent" is a result conditional on the stated $b$.

Confinement is negligible at this thickness $L$. The inverse masses along $z$ are $\gamma_1\mp2\gamma_2$, so hard walls would split the lowest free-hole levels by $(\pi^2/2L^2)(4\gamma_2)$, or 0.000003 eV. An exciton, about 150 angstrom in radius, is confined as a whole, and its larger total mass makes the splitting smaller still. Temperature matters more: $k_BT$ is 0.0009 eV at 10 K but 0.026 eV at 300 K, above both the splitting and the exciton binding energy. Real films can also depart from uniform biaxial strain through cracks, dislocations or substrate miscut. Strain variations broaden the lines, and shear adds terms absent from the formula; neither is sized here. The numerical output below lists the values used.

## Calculated quantities

```
Input exciton splitting: 0.01 eV
Input deformation potential b: -1.7 eV
Input C11, rough: 119 GPa
Input C12, rough: 54 GPa
Input split-off energy, rough: 0.34 eV
Input lattice parameter, rough: 5.65 angstrom
Ratio 2 C12/C11: 0.90756
Strain factor 1+2 C12/C11: 1.9076
Splitting per unit strain: 6.4857 eV
In-plane strain magnitude: 0.15419 percent
Normal strain for tension: -0.13993 percent
Biaxial modulus: 123.99 GPa
In-plane stress for tension: 0.191 GPa
In-plane lattice parameter: 5.65871 angstrom
Normal lattice parameter: 5.64209 angstrom
HH level shift in tension: -0.005 eV
LH level shift in tension: 0.005 eV
HH/LH in-plane strength, no split-off mixing: 3
HH/LH in-plane strength, tension, with mixing: 3.183
Six-state splitting at simple tensile strain: 0.010145 eV
Strain with split-off, tension: 0.15201 percent
Strain with split-off, compression: -0.15656 percent
Input electron mass, rough: 0.067 electron masses
Input gamma1, rough: 6.98
Input gamma2, rough: 2.06
Input gamma3, rough: 2.93
Input relative permittivity, rough: 12.9
Exciton reduced mass: 0.04565 electron masses
Isotropic exciton binding: 0.00373 eV
Exciton radius: 149.5 angstrom
HH-LH angular mixing strength: 6
Radial response, lower exciton: -0.8998
Radial response, upper exciton, real: -0.06341
Radial response, upper exciton, imaginary: -2.534
Imaginary response from Coulomb waves: -2.534
Mixing shift of lower exciton: -8.4e-05 eV
Mixing shift of upper exciton: -5.92e-06 eV
Mixing width of upper exciton: 0.000473 eV
Exciton correction to splitting: 7.81e-05 eV
Strain with exciton correction only: 0.153 percent
Tensile strain with both corrections: 0.1508 percent
Alternative b, rough: -2 eV
Simple strain with alternative b: 0.1311 percent
Film thickness: 10000 angstrom
HH-LH confinement splitting: 3.1e-06 eV
Thermal energy at 10 K: 0.000862 eV
Thermal energy at 300 K: 0.0259 eV
Expansion difference, rough: 3e-06 1/K
Cooling interval, rough: 600 K
Thermal-mismatch strain, rough: 0.18 percent
```
